# McWhorter noise from oxide traps spread uniformly in tunnelling depth

An oxide of thickness $t_{ox}$ separates a conducting channel, at $x=0$, from a metallic gate, at $x=t_{ox}$. Traps in the oxide capture electrons from the channel and return them by tunnelling. Each trap holds at most one electron, and the traps act independently. Their density $N_t$, per volume and per energy, is uniform in depth and over several $kT$ around the channel Fermi level $\mu$. The gate area is $A$, the electron charge is $-q$, and the system is in equilibrium, or so near it that equilibrium occupations hold.

Spectra are one-sided. For a stationary quantity with autocovariance $C(t)$,

$$S(f)=4\int_0^\infty C(t)\cos\omega t\,dt,\qquad \omega=2\pi f,$$

so that $\int_0^\infty S\,df=C(0)$, the variance.

## (a) What is the noise spectrum of one trap?

An empty trap captures at rate $c$ and a full one emits at rate $e$. Find the spectrum of its occupation $n=0,1$.

**Solution.** The probability $p$ that the trap is full obeys

$$\frac{dp}{dt}=c(1-p)-ep=c-(c+e)p .$$

With $\tau=1/(c+e)$ and $F=c/(c+e)$ this reads $dp/dt=-(p-F)/\tau$, so

$$p(t)=F+[p(0)-F]e^{-t/\tau}.$$

The product $n(0)n(t)$ is one only if the trap is full at both times. It is full at time zero with probability $F$, and then $p(0)=1$. Hence

$$C(t)=F\left[F+(1-F)e^{-t/\tau}\right]-F^2=F(1-F)e^{-t/\tau}.$$

The transform is $\int_0^\infty e^{-t/\tau}\cos\omega t\,dt=\mathrm{Re}\,(1/\tau-i\omega)^{-1}=\tau/(1+\omega^2\tau^2)$, and

$$S_1(f)=4F(1-F)\frac{\tau}{1+\omega^2\tau^2}.$$

This Lorentzian is flat below $\omega=1/\tau$ and falls as $1/f^2$ above it. One trap does not give $1/f$ noise.

## (b) How does the relaxation time depend on depth?

The oxide presents a constant barrier $\Phi$ to a channel electron, whose tunnelling mass is $m^*$.

**Solution.** With energy measured from that of the electron, and its motion parallel to the interface neglected, the wave function in the oxide obeys

$$-\frac{\hbar^2}{2m^*}\psi''+\Phi\psi=0,\qquad \psi\propto e^{-\kappa x},\qquad \kappa=\frac{\sqrt{2m^*\Phi}}{\hbar}.$$

For a localized trap, the matrix element with the channel state is proportional to $\psi(x)$. To leading order in this weak coupling the rate is proportional to its square, $e^{-2\kappa x}$. Detailed balance fixes

$$\frac{e}{c}=\frac{1-F}{F}=e^{(E-\mu)/kT},$$

where $E$ is the trap level, including a constant shift $-kT\ln2$ if the captured electron can take either spin. Hence $c$ and $e$ carry the same depth factor, and $F$ does not depend on depth. Therefore

$$\tau(x)=\tau_0e^{x/\lambda},\qquad \lambda=\frac{1}{2\kappa}.$$

The factor two is there because rates follow the density, not the amplitude. The prefactor $\tau_0$ is taken as constant for now; part (d) relaxes this.

## (c) What spectrum do all the traps produce together?

Sum over energies and over depths from $0$ to $x_{max}$, and find the frequency range in which the result is proportional to $1/f$.

**Solution.** Covariances of independent traps add, so the spectrum of the total trapped number $N$ is

$$S_N=AN_t\int dE\,F(1-F)\int_0^{x_{max}}dx\,\frac{4\tau}{1+\omega^2\tau^2}.$$

For the Fermi function, $dF/dE=-F(1-F)/kT$. Thus

$$\int F(1-F)\,dE=-kT\int\frac{dF}{dE}\,dE=kT(1-0)=kT.$$

Traps far below $\mu$ stay full and those far above stay empty; those within a few $kT$ fluctuate.

For the depth integral, $x=\lambda\ln(\tau/\tau_0)$ gives $dx=\lambda\,d\tau/\tau$. Uniform depth is therefore a uniform distribution of $\ln\tau$. The factor $1/\tau$ cancels the $\tau$ in the numerator:

$$S_N=4AkTN_t\lambda\int_{\tau_0}^{\tau_{max}}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{4AkTN_t\lambda}{\omega}\left[\arctan\omega\tau_{max}-\arctan\omega\tau_0\right],$$

where $\tau_{max}=\tau_0e^{x_{max}/\lambda}$. There are three regimes.

- If $1/\tau_{max}\ll\omega\ll1/\tau_0$, the bracket tends to $\pi/2$. Since $4(\pi/2)/(2\pi f)=1/f$,

$$S_N(f)=\frac{M}{f},\qquad M=AkTN_t\lambda .$$

- If $\omega\ll1/\tau_{max}$, then $\arctan y\approx y$ and $S_N\approx4M(\tau_{max}-\tau_0)$, which is white.
- If $\omega\gg1/\tau_0$, then $\arctan y\approx\pi/2-1/y$ and $S_N\approx(4M/\omega^2)(1/\tau_0-1/\tau_{max})$, which falls as $1/f^2$.

The $1/f$ law thus holds inside a finite band, and the two outer regimes keep the total variance finite. The pure number $M$ is the mean number of traps in an energy width $kT$ and a depth $\lambda$.

## (d) Which depths are heard at a given frequency, and what fixes the exponent?

Find the distribution of depths that contribute at $f$. Then let the trap density vary as $e^{sx/\lambda}$, with $|s|<1$, and separately let $\tau_0$ depend on energy.

**Solution.** Define the active depth by $\omega\tau(x_f)=1$, and a scaled distance from it:

$$x_f=\lambda\ln\frac{1}{\omega\tau_0},\qquad u=\frac{x-x_f}{\lambda}=\ln\omega\tau.$$

Then

$$\frac{\tau}{1+\omega^2\tau^2}=\frac1\omega\,\frac{e^u}{1+e^{2u}}=\frac{1}{2\omega\cosh u}.$$

Deep inside the band, $u$ may run over the whole line. One integral then supplies all that is needed:

$$I(s)=\int_{-\infty}^{\infty}\frac{e^{su}}{\cosh u}\,du .$$

Integrate around the rectangle between the real axis and the line $u+i\pi$. There $\cosh(u+i\pi)=-\cosh u$, and the upper side runs backwards, so the two long sides give $I(1+e^{i\pi s})$. The short sides vanish for $|s|<1$. The enclosed pole at $u=i\pi/2$ has residue $e^{i\pi s/2}/\sinh(i\pi/2)=e^{i\pi s/2}/i$. Hence

$$I(1+e^{i\pi s})=2\pi e^{i\pi s/2}\quad\Rightarrow\quad I(s)=\frac{\pi}{\cos(\pi s/2)}.$$

At $s=0$ the integral is $\pi$, so the normalized distribution of $u$ is $1/(\pi\cosh u)$. It is even, so the mean depth is $x_f$. Expanding $I(s)/\pi=1+\pi^2s^2/8+\dots$ and comparing with $1+s^2\langle u^2\rangle/2+\dots$ gives $\langle u^2\rangle=\pi^2/4$. The active layer has a standard deviation $\pi\lambda/2$ in depth.

For the non-uniform density $N_te^{sx/\lambda}$, write $e^{sx/\lambda}=e^{sx_f/\lambda}e^{su}=(\omega\tau_0)^{-s}e^{su}$. The uniform result is multiplied by $(\omega\tau_0)^{-s}I(s)/\pi$:

$$S_N=\frac{M}{f}\,\frac{(\omega\tau_0)^{-s}}{\cos(\pi s/2)}\propto f^{-(1+s)}.$$

More traps at depth means more slow traps and a steeper spectrum. In this model it is the uniform depth distribution that sets the exponent to one.

Now suppose that the capture rate is the same for all trap energies, $c=e^{-x/\lambda}/\tau_0$. Since $F=c\tau$, we have $\tau=F\tau_0e^{x/\lambda}$, so $\tau_0$ is replaced by $F(E)\tau_0$. The plateau in (c) does not contain $\tau_0$, so $S_N=M/f$ survives. At each energy the active depth becomes $x_f-\lambda\ln F$. Averaging the shift with the weight $F(1-F)/kT$, and using $F(1-F)\,dE/kT=-dF$, gives

$$\lambda\int_0^1(-\ln F)\,dF=\lambda .$$

The mean active depth moves one decay length deeper into the oxide.

## (e) What voltage noise does an electrical measurement see?

Find the flat-band voltage spectrum and its local exponent, with $\tau_0$ constant again.

**Solution.** Add one electron at depth $x$, averaged over the gate area, and keep the field at the channel fixed, so that the channel charge is unchanged. Between the channel and the trap the field stays as it was. Between the trap and the gate it must rise by $q/(A\varepsilon)$, because additional field lines from the gate end on the electron. The gate voltage must therefore rise by

$$\Delta V=\frac{q}{A\varepsilon}(t_{ox}-x)=\frac{q}{AC_{ox}}\left(1-\frac{x}{t_{ox}}\right),\qquad C_{ox}=\frac{\varepsilon}{t_{ox}} .$$

Each trap's spectrum is multiplied by $(\Delta V)^2$. Put $x=x_f+\lambda u$ and average over $u$. The linear term vanishes, and

$$S_V(f)=\frac{q^2kTN_t\lambda}{AC_{ox}^2f}\,W,\qquad
W=\left(1-\frac{x_f}{t_{ox}}\right)^2+\left(\frac{\pi\lambda}{2t_{ox}}\right)^2 .$$

Since $x_f$ depends on frequency, the voltage noise is not strictly $1/f$. Let $r=t_{ox}-x_f$. From $dx_f/d\ln f=-\lambda$ follows $dr/d\ln f=\lambda$, and with $W\propto r^2+(\pi\lambda/2)^2$ the local exponent is

$$\gamma=-\frac{d\ln S_V}{d\ln f}=1-\frac{2\lambda r}{r^2+(\pi\lambda/2)^2}.$$

Lower frequencies probe deeper charge, which moves the channel less, so the spectrum is slightly flatter than $1/f$. For $t_{ox}\gg x_f,\lambda$ the strict law returns.

## (f) How much do nominally equal devices differ?

The trap positions and energies are random, with Poisson numbers. Find the relative standard deviation of $S_N$ at a fixed frequency in the $1/f$ band.

**Solution.** Divide depth and energy into small cells. A cell with mean trap number $d\nu$ also has number variance $d\nu$, and contributes $S_1^2\,d\nu$ to the variance of $S_N$. Cells are independent, so

$$\mathrm{Var}\,S_N=AN_t\int dE\,F^2(1-F)^2\int dx\,\frac{16\tau^2}{(1+\omega^2\tau^2)^2}.$$

The energy integral is $kT\int_0^1F(1-F)\,dF=kT/6$. The depth integral is

$$16\lambda\int\frac{du}{4\omega^2\cosh^2u}=\frac{8\lambda}{\omega^2},$$

because $\int du/\cosh^2u=2$. The variance is $4M/(3\omega^2)$ and the mean is $M/f=2\pi M/\omega$. Their ratio gives

$$\frac{\sqrt{\mathrm{Var}\,S_N}}{\langle S_N\rangle}=\frac{1}{\pi\sqrt{3M}} .$$

The scatter is small when $3\pi^2M\gg1$; at $M=1$ it is 18 %.

## (g) What are the numbers for a silicon transistor?

Take a large test transistor with a thermally grown SiO$_2$ gate oxide. Rough typical values are $t_{ox}=7.0$ nm, relative permittivity 3.9, $\Phi=3.1$ eV, $m^*=0.42\,m_e$, $\tau_0=10^{-10}$ s and $N_t=10^{17}$ cm$^{-3}$eV$^{-1}$. The gate measures 100 µm by 10 µm, and $T=300$ K.

**Solution.** The barrier gives $\kappa=5.85$ nm$^{-1}$ and $\lambda=1/(2\times5.85)=0.0855$ nm. A decade in $\tau$ takes only $\lambda\ln10=0.197$ nm of oxide. Let $x_{max}=t_{ox}/2=3.5$ nm, beyond which exchange with the gate is faster if its prefactor is similar. Then $\tau_{max}=5.9\times10^7$ s, and the nominal band runs from $2.7\times10^{-9}$ to $1.6\times10^9$ Hz.

With $A=10^9$ nm$^2$, $N_t=10^{-4}$ nm$^{-3}$eV$^{-1}$ and $kT=0.02585$ eV,

$$M=10^9\times0.02585\times10^{-4}\times0.0855=221 .$$

The oxide capacitance is 0.493 µF/cm$^2$, so one electron at the interface shifts the voltage by $q/(AC_{ox})=32.5$ nV. Without the depth factor, $fS_V=(32.5\ \mathrm{nV})^2\times221=2.33\times10^{-13}$ V$^2$. At 10 Hz,

$$x_f=0.0855\ln\frac{1}{2\pi\times10\times10^{-10}}=1.615\ \mathrm{nm},\qquad W=0.592,$$

$$S_V=\frac{2.33\times10^{-13}}{10}\times0.592=1.38\times10^{-14}\ \mathrm{V^2/Hz},$$

or 118 nV/$\sqrt{\mathrm{Hz}}$. Other frequencies follow in the same way:

| $f$ (Hz) | $x_f$ (nm) | $W$ | $S_V$ (V$^2$/Hz) | $\gamma$ |
|---|---|---|---|---|
| 1 | 1.81 | 0.550 | $1.28\times10^{-13}$ | 0.967 |
| 10 | 1.62 | 0.592 | $1.38\times10^{-14}$ | 0.968 |
| 100 | 1.42 | 0.636 | $1.48\times10^{-15}$ | 0.969 |
| 1000 | 1.22 | 0.682 | $1.59\times10^{-16}$ | 0.970 |

Three decades of frequency sample about 0.6 nm of oxide. If $W$ were set to one when a trap density is extracted at 10 Hz, the result would be 0.592 of the true value, or 41 % too low.

The expected scatter of $S_N$ between devices is 1.2 %. For a gate of 0.1 µm by 0.1 µm, with all else fixed, $M=0.0022$ and the relative scatter is 3.9. The ensemble mean then describes hardly any single device: most have no active trap in a given decade, and one that has a trap shows a Lorentzian. These figures refer to the trapped number, to which every trap contributes equally. In real small transistors the current step also differs from trap to trap, so the measured noise scatters more.

## (h) How far do the neglected effects move these numbers?

Keep the device of part (g) and work at 10 Hz.

**Solution.** The mobility can matter about as much as the carrier number, and with the other parameters fixed its share grows with the gate overdrive. Suppose that a trapped charge $Q$ per area also scatters carriers, $1/\mu_n=1/\mu_0+\alpha Q$. At small drain voltage the current is $I\propto\mu_n(V_{ov}-Q/C_{ox})$, where $V_{ov}$ is the gate overdrive. For small $Q$,

$$\delta\ln I=-\frac{\delta Q}{C_{ox}V_{ov}}\left(1+\alpha\mu_nC_{ox}V_{ov}\right).$$

The noise referred to the gate is multiplied by the square of the bracket. With rough values $\alpha=10^4$ Vs/C, $\mu_n=300$ cm$^2$/Vs and $V_{ov}=0.5$ V, the factor is $(1+0.74)^2=3.0$. This estimate puts the charge at the interface. For deeper charge the voltage term is reduced by $1-x/t_{ox}$ and the scattering is weaker too, so the factor cannot simply be applied to the result of (g). The estimate also takes $\alpha>0$; if capture instead neutralizes a scatterer, $\alpha$ is negative and the two effects oppose each other.

The prefactor $\tau_0$ is also uncertain. For comparison, a one-dimensional lattice Schrödinger equation was solved for a trap level coupled to an open channel with 0.1 eV of kinetic energy. The imaginary part of the resonance energy gives the width $\Gamma$, and $\tau=\hbar/\Gamma$. Its decay with depth yields $\lambda=0.0857$ nm, in agreement with (b). With depth counted from the barrier edge, which lies midway between two lattice sites, the prefactor is only $\tau_0=1.5\times10^{-16}$ s. This purely elastic process has no lattice relaxation. Using its $\tau_0$ would move the active depth to 2.76 nm and multiply the channel-side $S_V$ of (e) by 0.62. The number spectrum would stay the same.

Four further effects are smaller:

- Traps of equal density and prefactor near the gate, exchanging electrons with it, have voltage weight $(y/t_{ox})^2$ at distance $y$ from the gate. At $\tau_0=10^{-10}$ s they add 9 %. Their weight grows toward low frequency, so they also raise $\gamma$ at 10 Hz from 0.968 to 0.980. Their share rises with the active depth: with the elastic $\tau_0$ on both sides they would add 43 %, which is no longer small, and the factor 0.62 would become 0.81 for the total.
- An oxide field of 1 MV/cm, about a tenth of a rough breakdown field, lowers the barrier along the path. Numerical integration with $\kappa(x)$ changes $S_V$ by $+1.9$ %, provided the trap density is also uniform over the 0.16 eV by which this field shifts the trap levels at the active depth.
- A barrier change of $kT$ alters $\lambda$ by 0.4 %.
- The factor $e^{-t_{ox}/\lambda}$ for tunnelling through the whole oxide is about $3\times10^{-36}$.

Beside a real silicon transistor, the chosen inputs are ordinary, but $N_t$ can differ by an order of magnitude between processes, and $S_V$ scales with it. Image-force lowering of the barrier near the interface is left out; at fixed $\tau_0$ it changes $S_V$ by roughly a few per cent. Real oxides need not have a uniform trap density. A density that grows by a factor $e$ over $5\lambda=0.43$ nm has $s=0.2$ and changes the number exponent from 1 to 1.2. By the formula in (d), it also multiplies $S_N$ at 10 Hz by about 46 if $N_t$ is the density at the interface. Capture in real oxides can also require thermally activated lattice relaxation. A spread of activation energies, the same at every depth, then spreads $\tau$ at a single depth. As long as the active depths stay well inside the oxide, the noise at a given frequency comes from a thicker layer than in (d). The 118 nV/$\sqrt{\mathrm{Hz}}$ is therefore an estimate within this model, not a prediction for a particular transistor.

Numerical values quoted here were computed with a short program.
